# Adatom current from a non-incorporating side facet to the ridge top: a numerical check

```python
# Result under test: a side facet of length s that does not incorporate
# adatoms, reflects them at the mask (x = 0) and absorbs them at the top edge
# (x = s) delivers the current J = F*lam*tanh(s/lam) per unit edge length.
# F: arrivals per facet area and time; D: diffusion coefficient;
# tau: desorption lifetime; lam = sqrt(D*tau): diffusion length.
# Lengths are in nm, times in s, energies in eV, temperatures in K.
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

kB = k_joule / e_charge


def edge_current(F, lam, s):
    return F * lam * np.tanh(s / lam)


def steady_density(h, source, loss, D, g_left, g_right):
    """Balance of arrival, loss and exchange between cells of width h.
    g_left, g_right: outflow per unit density of the end cells."""
    size = len(source)
    link = D / h
    diagonal = h * loss + 2 * link
    diagonal[0] += g_left - link
    diagonal[-1] += g_right - link
    bands = np.zeros((3, size))
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    return solve_banded((1, 1), bands, h * source)


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# ---------- example parameters (round, illustrative; isotropic hops) ----------
T = 900.0
attempt = 1e13
hop = 0.4
E_diff, E_des = 0.6, 1.9
R0 = 0.05               # growth rate from direct arrival alone
lattice = 0.565         # GaAs cubic cell edge, rounded
w = 200.0               # width of the ridge top
lam_top = 100.0         # diffusion length on the top before incorporation
s_main = 1000.0


def transport(temp):
    D_t = 0.25 * hop**2 * attempt * np.exp(-E_diff / (kB * temp))
    tau_t = np.exp(E_des / (kB * temp)) / attempt
    return D_t, tau_t, np.sqrt(D_t * tau_t)


D, tau, lam = transport(T)
ga_density = 4 / lattice**3
F = R0 * ga_density
S = s_main / lam
J = edge_current(F, lam, s_main)

# ---------- profile, current, absorbing mask, arrival probability ----------
cells = 4000
for ratio in (0.1, 0.5, 1.0, 2.0, 5.0):
    s = ratio * lam
    h = s / cells
    x = (np.arange(cells) + 0.5) * h
    uniform = np.full(cells, F)
    loss = np.full(cells, 1 / tau)
    wall = 2 * D / h
    n = steady_density(h, uniform, loss, D, 0.0, wall)
    profile = F * tau * (1 - np.cosh(x / lam) / np.cosh(ratio))
    assert np.max(abs(n - profile)) < 1e-5 * np.max(profile)
    assert close(wall * n[-1], edge_current(F, lam, s), 1e-5)
    n = steady_density(h, uniform, loss, D, wall, wall)
    assert close(wall * n[-1], F * lam * np.tanh(ratio / 2), 1e-5)
    for j in (0, cells // 3, 3 * cells // 4):
        point = np.zeros(cells)
        point[j] = 1 / h
        n = steady_density(h, point, loss, D, 0.0, wall)
        assert close(wall * n[-1], np.cosh(x[j] / lam) / np.cosh(ratio), 1e-5)
    desorbed = quad(lambda y: F * (1 - np.cosh(y / lam) / np.cosh(ratio)),
                    0, s)[0]
    assert close(desorbed + edge_current(F, lam, s), F * s, 1e-8)

# short-facet expansion: the remainder must fall as the fourth power
remainder = [abs(edge_current(1.0, 1.0, q) / q - 1 + q**2 / 3)
             for q in (0.1, 0.2)]
assert close(remainder[1] / remainder[0], 16.0, 0.05)

# ---------- atomic hopping model, without and with an edge barrier ----------
sites = round(s_main / hop)


def barrier_factor(barrier):
    speed = D / hop * np.exp(-barrier / (kB * T))
    return 1 / (1 + D / (speed * lam) * np.tanh(S))


for barrier in (0.0, 0.2, 0.4):
    exit_rate = D / hop * np.exp(-barrier / (kB * T))
    n = steady_density(hop, np.full(sites, F), np.full(sites, 1 / tau),
                       D, 0.0, exit_rate)
    # the position of the edge is uncertain by half a hop length
    assert close(exit_rate * n[-1], J * barrier_factor(barrier), 1e-3)

# ---------- facet joined to a model top: same D, continuous density ----------
W = w / (2 * lam_top)
tau_top = lam_top**2 / D
J_top = (J * (1 - (lam_top / lam)**2)
         / (1 + lam_top / lam * np.tanh(S) / np.tanh(W)))
edge_rate = 1 + J_top / (F * lam_top * np.tanh(W))
centre_rate = 1 + J_top / (F * lam_top * np.sinh(W))
h = 0.5
n_side, n_top = round(s_main / h), round(w / 2 / h)
loss = np.r_[np.full(n_side, 1 / tau), np.full(n_top, 1 / tau_top)]
n = steady_density(h, np.full(n_side + n_top, F), loss, D, 0.0, 0.0)
assert close(D * (n[n_side - 1] - n[n_side]) / h, J_top, 2e-4)
assert close((n[n_side - 1] + n[n_side]) / (2 * tau_top * F), edge_rate, 2e-4)
assert close(n[-1] / (tau_top * F), centre_rate, 2e-4)

# ---------- shadowed foot and slow facet incorporation ----------
h = s_main / cells
x = (np.arange(cells) + 0.5) * h
wall = 2 * D / h
J_shadow = quad(lambda y: F * 0.5 * (1 + y / s_main)
                * np.cosh(y / lam) / np.cosh(S), 0, s_main)[0]
n = steady_density(h, F * 0.5 * (1 + x / s_main), np.full(cells, 1 / tau),
                   D, 0.0, wall)
assert close(wall * n[-1], J_shadow, 1e-5)
tau_inc = 10 * tau
lam_inc = np.sqrt(D / (1 / tau + 1 / tau_inc))
J_inc = edge_current(F, lam_inc, s_main)
n = steady_density(h, np.full(cells, F),
                   np.full(cells, 1 / tau) + 1 / tau_inc, D, 0.0, wall)
assert close(wall * n[-1], J_inc, 1e-5)


# ---------- moving edge ----------
def motion_change(speed_ratio, q):
    """Relative change of J; speed_ratio = v*tau/lam, q = s/lam."""
    return -speed_ratio * (q / 2 + np.sinh(2 * q) / 4) / np.cosh(q)**2


# time-dependent test in units lam = tau = F = 1, on a stretching grid
nodes, v_test, s_start, s_end = 200, 0.02, 0.8, 1.0
dy = 1 / nodes
y_grid = np.arange(nodes) * dy


def density_change(t, n_now):
    length = s_start + v_test * t
    full = np.r_[n_now[1], n_now, 0.0]
    curvature = (full[2:] - 2 * full[1:-1] + full[:-2]) / dy**2
    slope = (full[2:] - full[:-2]) / (2 * dy)
    return (curvature / length**2 + y_grid * v_test / length * slope
            - n_now + 1)


run = solve_ivp(density_change, (0, (s_end - s_start) / v_test),
                np.zeros(nodes), method="LSODA", lband=1, uband=1,
                rtol=1e-8, atol=1e-10)
assert run.success
last = run.y[:, -1]
J_moving = (4 * last[-1] - last[-2]) / (2 * dy * s_end)
seen = J_moving / np.tanh(s_end) - 1
# terms of second order in the edge speed are left out of the formula
assert close(seen, motion_change(v_test, s_end), 0.05)

# ---------- numbers for the example ----------
growth = R0 * (1 + 2 * J / (F * w))
half_point = brentq(lambda q: np.tanh(q) / q - 0.5, 0.1, 10)
n_foot = F * tau * (1 - 1 / np.cosh(S))
meetings = 4 * D * tau / hop**2 * n_foot * hop**2

print(f"Temperature: {T:.0f} K; kT: {kB*T:.5f} eV")
print(f"Attempt rate: {attempt:.1e} 1/s; hop length: {hop:.2f} nm")
print(f"Diffusion barrier: {E_diff:.2f} eV; desorption: {E_des:.2f} eV")
print(f"Diffusion coefficient D: {D*1e-14:.3e} cm2/s = {D:.3e} nm2/s")
print(f"Desorption lifetime tau: {tau*1e3:.3f} ms")
print(f"Diffusion length lambda: {lam:.1f} nm")
print(f"GaAs cell edge: {lattice:.3f} nm; Ga density: {ga_density:.2f} 1/nm3")
print(f"Direct growth rate R0: {R0:.3f} nm/s; top width w: {w:.0f} nm")
print(f"Arrival rate F: {F:.4f} 1/(nm2 s)")
print("Facet length, s/lambda, J, collected fraction, mean top growth rate:")
for s in (100.0, 300.0, 1000.0, 3000.0):
    Js = edge_current(F, lam, s)
    print(f"  {s:.0f} nm, {s/lam:.4f}, {Js:.1f} 1/(nm s), "
          f"{Js/(F*s):.4f}, {R0*(1+2*Js/(F*w)):.4f} nm/s")
print(f"Long-facet limit F*lambda: {F*lam:.1f} 1/(nm s)")
print(f"Half of arrivals collected at s/lambda = {half_point:.4f}, "
      f"s = {half_point*lam:.0f} nm")
print(f"All lines below: facet length {s_main:.0f} nm")
print(f"tanh(s/lambda): {np.tanh(S):.4f}; J/F: {J/F:.1f} nm")
print(f"Arrival probability from the foot: {1/np.cosh(S):.4f}")
print(f"Top diffusion length: {lam_top:.0f} nm; "
      f"(lambda_t/lambda)^2: {(lam_top/lam)**2:.4f}")
print(f"J ratio, model top (same D, continuous density): {J_top/J:.4f}")
print(f"Top loss rate / F: edge {edge_rate:.3f}, centre {centre_rate:.3f}")
for barrier in (0.0, 0.2, 0.4):
    print(f"J ratio, edge barrier {barrier:.1f} eV: "
          f"{barrier_factor(barrier):.5f}")
print(f"J ratio, absorbing mask: {np.tanh(S/2)/np.tanh(S):.4f}")
print(f"J ratio, arrival halved at foot, linear rise: {J_shadow/J:.4f}")
print(f"J ratio, facet incorporation time {tau_inc/tau:.0f} tau: "
      f"{J_inc/J:.4f}; lambda becomes {lam_inc:.1f} nm")
print(f"Relative change of J by edge motion: "
      f"{motion_change(growth*tau/lam, S):.2e}")
for temp in (T - 20, T + 20):
    lam_T = transport(temp)[2]
    print(f"At {temp:.0f} K: lambda {lam_T:.1f} nm, "
          f"J ratio {edge_current(F, lam_T, s_main)/J:.4f}")
print(f"Adatom density at foot: {n_foot:.3e} 1/nm2; "
      f"coverage: {n_foot*hop**2:.2e}")
print(f"Hops per lifetime: {4*D*tau/hop**2:.3e}")
print(f"Hops per lifetime meeting an adatom, foot density: {meetings:.2e}")
print("all assertions hold")
```

Printed output:

```
Temperature: 900 K; kT: 0.07756 eV
Attempt rate: 1.0e+13 1/s; hop length: 0.40 nm
Diffusion barrier: 0.60 eV; desorption: 1.90 eV
Diffusion coefficient D: 1.747e-06 cm2/s = 1.747e+08 nm2/s
Desorption lifetime tau: 4.360 ms
Diffusion length lambda: 872.7 nm
GaAs cell edge: 0.565 nm; Ga density: 22.18 1/nm3
Direct growth rate R0: 0.050 nm/s; top width w: 200 nm
Arrival rate F: 1.1089 1/(nm2 s)
Facet length, s/lambda, J, collected fraction, mean top growth rate:
  100 nm, 0.1146, 110.4 1/(nm s), 0.9956, 0.0998 nm/s
  300 nm, 0.3438, 320.2 1/(nm s), 0.9624, 0.1944 nm/s
  1000 nm, 1.1459, 790.0 1/(nm s), 0.7125, 0.4062 nm/s
  3000 nm, 3.4376, 965.7 1/(nm s), 0.2903, 0.4855 nm/s
Long-facet limit F*lambda: 967.7 1/(nm s)
Half of arrivals collected at s/lambda = 1.9150, s = 1671 nm
All lines below: facet length 1000 nm
tanh(s/lambda): 0.8164; J/F: 712.5 nm
Arrival probability from the foot: 0.5775
Top diffusion length: 100 nm; (lambda_t/lambda)^2: 0.0131
J ratio, model top (same D, continuous density): 0.8789
Top loss rate / F: edge 9.222, centre 6.328
J ratio, edge barrier 0.0 eV: 0.99963
J ratio, edge barrier 0.2 eV: 0.99509
J ratio, edge barrier 0.4 eV: 0.93896
J ratio, absorbing mask: 0.6339
J ratio, arrival halved at foot, linear rise: 0.7742
J ratio, facet incorporation time 10 tau: 0.9743; lambda becomes 832.1 nm
Relative change of J by edge motion: -1.22e-06
At 880 K: lambda 1055.8 nm, J ratio 1.0944
At 920 K: lambda 727.3 nm, J ratio 0.8982
Adatom density at foot: 2.043e-03 1/nm2; coverage: 3.27e-04
Hops per lifetime: 1.904e+07
Hops per lifetime meeting an adatom, foot density: 6.22e+03
all assertions hold
```
